# Why oscillator strengths in a one-electron atom are not probabilities: a program that tests the result

```python
# Oscillator strengths of hydrogen are not probabilities (Hartree atomic units, infinite nuclear mass).
# Definition: f(nl->n'l') = 2 w/(2l+1) sum_m |<n'l'm|z|nlm>|^2, w = E_n' - E_n (signed).
# Claims: f = (2/3) w lmax/(2l+1) D^2, D = int u' r u dr, lmax = max(l,l');
#  (2l+1) f(a->b) = -(2l'+1) f(b->a);
#  sums over l+1 and l-1 channels: S+ = (l+1)(2l+3)/(3(2l+1)), S- = -l(2l-1)/(3(2l+1));
#  circular f_n = f(n,n-1 -> n+1,n) = 2n^2/(3(2n-1)) (1-1/(2n+1)^2)^(2n+2),
#  n/3 < f_n < n/3+1/3, f_n = n/3 + 1/(24n) + ...; f(3d->4f) = (6/5)(48/49)^8;
#  kick exp(i kappa z): mean energy gain kappa^2/2, probability P -> kappa^2 f/(2w) for small kappa and w != 0;
#  weights lmax/(2l+1) D^2/<r^2> are nonnegative and add to one.
import numpy as np, sympy as sp, mpmath as mp
from math import factorial, pi
from scipy.special import gammaln, eval_genlaguerre, lpmv
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants as pc, h as planck, c as light, e as charge
from sympy.physics.hydrogen import R_nl
mp.mp.dps = 20

def panels(b, npan, order):
    x, w = np.polynomial.legendre.leggauss(order)
    d = b / npan
    return (np.concatenate([d * (i + (x + 1) / 2) for i in range(npan)]), np.tile(w * d / 2, npan))
mu, wmu = np.polynomial.legendre.leggauss(48)

def u(n, l, r):
    ln = (l + 1.5) * np.log(2 / n) + 0.5 * (gammaln(n - l) - np.log(2 * n) - gammaln(n + l + 1))
    return np.exp(ln + (l + 1) * np.log(r) - r / n) * eval_genlaguerre(n - l - 1, 2 * l + 1, 2 * r / n)
def theta(l, m, x):
    m = abs(m)
    if m > l: return 0 * x
    return np.sqrt((2 * l + 1) / 2 * factorial(l - m) / factorial(l + m)) * lpmv(m, l, x)
def omega(n, n2): return 0.5 / n**2 - 0.5 / n2**2
def D_quad(n, l, n2, l2):
    k = min(n, n2); r, w = panels(4 * k * k + 80 * k, 80, 24)
    return np.sum(w * u(n, l, r) * r * u(n2, l2, r))
def ang(l, l2): return max(l, l2) / (2 * l + 1)
def f_def(n, l, n2, l2):
    a = sum(np.sum(wmu * theta(l2, m, mu) * mu * theta(l, m, mu))**2 for m in range(-l, l + 1))
    return 2 * omega(n, n2) * a / (2 * l + 1) * D_quad(n, l, n2, l2)**2
def f_rad(n, l, n2, l2): return 2 / 3 * omega(n, n2) * ang(l, l2) * D_quad(n, l, n2, l2)**2
def f_circ(n): return 2 * n * n / (3 * (2 * n - 1)) * (1 - 1 / (2 * n + 1)**2)**(2 * n + 2)
def S_rule(l, l2):
    return (l + 1) * (2 * l + 3) / (3 * (2 * l + 1)) if l2 > l else -l * (2 * l - 1) / (3 * (2 * l + 1))

# angular algebra against quadrature
sn = np.sqrt(1 - mu**2)
for l in range(6):
    for m in range(-l, l + 1):
        q = np.sum(wmu * theta(l + 1, m, mu) * mu * theta(l, m, mu))**2
        assert abs(q - ((l + 1)**2 - m * m) / ((2 * l + 1) * (2 * l + 3))) < 1e-12
        for l2 in (l - 1, l + 1):
            if l2 < 0: continue
            t = np.sum(wmu * theta(l2, m, mu) * mu * theta(l, m, mu))**2
            t += 0.5 * sum(np.sum(wmu * theta(l2, m + s, mu) * sn * theta(l, m, mu))**2 for s in (1, -1))
            assert abs(t - ang(l, l2)) < 1e-12
for a in [(1, 0, 2, 1), (3, 2, 4, 3), (3, 2, 2, 1), (3, 1, 5, 2), (4, 1, 2, 0)]:
    assert abs(f_def(*a) - f_rad(*a)) < 1e-11
    assert abs((2 * a[1] + 1) * f_def(*a) + (2 * a[3] + 1) * f_def(a[2], a[3], a[0], a[1])) < 1e-11

# exact integral for 3d->4f and algebra behind the bounds
rs = sp.symbols('r', positive=True); ns = sp.symbols('n', positive=True)
Dex = sp.integrate(sp.expand(R_nl(3, 2, rs, 1) * R_nl(4, 3, rs, 1) * rs**3), (rs, 0, sp.oo))
fex = sp.simplify(sp.Rational(2, 3) * sp.Rational(7, 288) * sp.Rational(3, 5) * Dex**2)
assert sp.simplify(fex - sp.Rational(6, 5) * sp.Rational(48, 49)**8) == 0
assert sp.expand(2 * ns * (4 * ns**2 + 2 * ns - 1) - (2 * ns - 1) * (2 * ns + 1)**2) == 1
assert sp.simplify(2 * ns**2 / (3 * (2 * ns - 1)) - ns / 3 - sp.Rational(1, 6) - 1 / (6 * (2 * ns - 1))) == 0

# circular states: quadrature against closed form, bounds, asymptotics
up, down = {}, {}
for n in list(range(1, 31)) + [50, 100]:
    up[n] = f_rad(n, n - 1, n + 1, n)
    assert abs(up[n] / f_circ(n) - 1) < 1e-10
    assert n / 3 < up[n] < n / 3 + 1 / 3 and (up[n] > 1) == (n >= 3)
    down[n] = f_rad(n, n - 1, n - 1, n - 2) if n > 1 else 0.0
    if n > 1: assert abs(down[n] + (2 * n - 3) / (2 * n - 1) * f_circ(n - 1)) < 1e-9
d50, d100 = (n * (up[n] - n / 3) - 1 / 24 for n in (50, 100))
assert abs(d100) < 1e-3 and 1.8 < d50 / d100 < 2.2
assert abs(up[100] + down[100] - 2 / 3) < 1e-2

# finite-difference diagonalization; errors are O(step^2)
def fd(l, Z, step, npts, count=None):
    r = step * np.arange(1, npts + 1)
    d = 1 / step**2 + l * (l + 1) / (2 * r * r) - Z / r; e = -0.5 / step**2 * np.ones(npts - 1)
    E, V = eigh_tridiagonal(d, e) if count is None else eigh_tridiagonal(d, e, select='i', select_range=(0, count - 1))
    return r, E, V
for Z, step in ((1, 0.02), (2, 0.013)):
    r, Ed, Vd = fd(2, Z, step, 7500, 1)
    for l2, ref in ((3, up[3]), (1, down[3])):
        _, E2, V2 = fd(l2, Z, step, 7500, 1)
        assert abs(2 / 3 * (E2[0] - Ed[0]) * ang(2, l2) * np.sum(V2[:, 0] * r * Vd[:, 0])**2 - ref) < 5e-4
spec = {l: fd(l, 1, 0.1, 1500) for l in (0, 1, 2)}
for l, idx, l2 in ((0, 2, 1), (1, 1, 0), (1, 1, 2)):
    r, E, V = spec[l]; _, E2, V2 = spec[l2]
    s = 2 / 3 * ang(l, l2) * np.sum((E2 - E[idx]) * (V2.T @ (r * V[:, idx]))**2)
    assert abs(s - S_rule(l, l2)) < 1e-3

# full bound plus continuum spectrum from a circular state
def poly(M, b, c, z):
    t = 1 + 0 * z; s = t
    for j in range(M):
        t = t * (j - M) * (b + j) / ((c + j) * (j + 1)) * z; s = s + t
    return s
def N2(n): return (2 / n)**(2 * n + 1) / factorial(2 * n)
def D2_bound(n0, n2, L):
    s, B = n0 + L + 3, 2 * L + 2
    a = mp.mpf(1) / n0 + mp.mpf(1) / n2; z = 2 / (n2 * a)
    F = poly(n2 - L - 1, s, B, z) if n2 <= n0 + 2 else (1 - z)**(L + 1 + n2 - s) * poly(s - B, L + 1 + n2, B, z)
    nb = (mp.mpf(2) / n2)**(2 * L + 3) * mp.rf(n2 - L, 2 * L + 1) / (2 * n2) / factorial(2 * L + 1)**2
    return float(N2(n0) * nb * (factorial(s - 1) * a**(-s) * F)**2)
def D2_cont(n0, k, L):
    s, B = n0 + L + 3, 2 * L + 2
    pr = 1.0
    for j in range(1, L + 1): pr = pr * (1 + j * j * k * k)
    F = poly(s - B, L + 1 - 1j / k, B, 2j * k / (1 / n0 + 1j * k))
    pre = 4 * 4**L / factorial(2 * L + 1)**2 * pr / (-np.expm1(-2 * pi / k))
    return pre * N2(n0) * float(factorial(s - 1))**2 * (1 / n0**2 + k * k)**(-s) * np.exp(-4 * np.arctan(n0 * k) / k) * abs(F)**2
for n2, L in ((4, 3), (9, 3), (15, 3), (2, 1), (3, 1), (12, 1)):
    assert abs(D2_bound(3, n2, L) / D_quad(3, 2, n2, L)**2 - 1) < 1e-9
r, w = panels(130.0, 10, 16); k0 = 0.4
for L in (1, 3):
    Fc = np.array([float(mp.coulombf(L, -1 / k0, k0 * x)) for x in r])
    assert abs(2 / (pi * k0) * np.sum(w * u(3, 2, r) * r * Fc)**2 / D2_cont(3, k0, L) - 1) < 1e-6
def ledger(n0, L, nmax=500):
    g = ang(n0 - 1, L); r2 = n0**2 / 2 * (5 * n0**2 + 1 - 3 * (n0 - 1) * n0)
    D2 = {n: D2_bound(n0, n, L) for n in range(L + 1, nmax + 1)}
    f = {n: 2 / 3 * g * omega(n0, n) * v for n, v in D2.items()}; wt = {n: g * v / r2 for n, v in D2.items()}
    tail = nmax**3 / (2 * (nmax + 0.5)**2)   # terms fall as n^-3
    th, wth = panels(pi / 2, 20, 20); k = np.tan(th) / n0
    dE = wth * k * (1 + np.tan(th)**2) / n0 * D2_cont(n0, k, L)
    return dict(f=f, w=wt, fb=sum(f.values()) + tail * f[nmax], wb=sum(wt.values()) + tail * wt[nmax],
                fc=2 / 3 * g * np.sum(dE * (k * k / 2 + 0.5 / n0**2)), wc=g * np.sum(dE) / r2, r2=r2)
led = {}
for n0 in (1, 2, 3, 4):
    wsum = 0
    for L in (n0, n0 - 2):
        if L < 0: continue
        x = led[n0, L] = ledger(n0, L); wsum += x['wb'] + x['wc']
        assert abs(x['fb'] + x['fc'] - S_rule(n0 - 1, L)) < 1e-7
    assert abs(wsum - 1) < 1e-7
assert all(0 < v < 1 for v in led[1, 1]['f'].values())

# sudden kick on the m-averaged 3d level
r, w = panels(276.0, 60, 20); R = r[:, None]; W = w[:, None] * wmu[None, :]; M = mu[None, :]
def P_kick(n2, l2, kap):
    rad = (u(3, 2, r) * u(n2, l2, r))[:, None] * np.exp(1j * kap * R * M)
    return sum(abs(np.sum(W * rad * theta(2, m, M) * theta(l2, m, M)))**2 for m in range(-2, 3)) / 5
def kinetic(kap, m, d=1e-4):
    T = np.arccos(M)
    g = lambda rr, tt: u(3, 2, rr) / rr * theta(2, m, np.cos(tt)) * np.exp(1j * kap * rr * np.cos(tt))
    dr = (g(R + d, T) - g(R - d, T)) / (2 * d); dt = (g(R, T + d) - g(R, T - d)) / (2 * d)
    return 0.5 * np.sum(W * (R**2 * abs(dr)**2 + abs(dt)**2 + m * m * abs(g(R, T))**2 / (1 - M**2)))
kap = 0.01
for m in (0, 1, 2):
    T0 = kinetic(0.0, m); assert abs(T0 - 1 / 18) < 1e-7
    for kk in (kap, 0.3): assert abs((kinetic(kk, m) - T0) / (kk * kk / 2) - 1) < 1e-4
gain = np.mean([kinetic(kap, m) - kinetic(0.0, m) for m in range(-2, 3)])
for n2, l2 in ((4, 3), (2, 1)):
    f = f_def(3, 2, n2, l2)
    e1, e2 = (P_kick(n2, l2, q) * omega(3, n2) / (q * q / 2) / f - 1 for q in (kap, kap / 2))
    assert abs(e1) < 2e-2 and 3.8 < e1 / e2 < 4.2
q = 1e-3
assert abs(P_kick(3, 1, q) / (q * q * led[3, 1]['r2'] / 3) / led[3, 1]['w'][3] - 1) < 1e-3

eV = pc['Hartree energy in eV'][0]; w34 = omega(3, 4)
print(f"omega(3d->4f) = {w34:.7f} hartree = {w34*eV:.5f} eV; wavelength {planck*light/(w34*eV*charge)*1e9:.1f} nm")
print(f"D(3d,4f) = {abs(D_quad(3,2,4,3)):.5f} bohr, D^2 = {D_quad(3,2,4,3)**2:.4f} bohr^2, lmax/(2l+1) = {ang(2,3):.1f}")
print(f"m-averaged |z|^2(3d,4f) = {ang(2,3)*D_quad(3,2,4,3)**2/3:.4f} bohr^2")
print(f"(48/49)^8 = {(48/49)**8:.6f}; f(3d->4f) = {float(fex):.6f} (f, w dimensionless)")
print(f"f(4f->3d) = {f_def(4,3,3,2):.6f}")
print(f"omega(3d->2p) = {omega(3,2):.7f} hartree, D^2 = {D_quad(3,2,2,1)**2:.4f} bohr^2, factor {ang(2,1):.1f}")
print(f"f(2p->3d) = {up[2]:.6f}, f(3d->2p) = {down[3]:.6f}")
print(f"D^2(3d,3p) = {D_quad(3,2,3,1)**2:.4f} bohr^2, <r^2>(3d) = {led[3,3]['r2']:.1f} bohr^2")
print("3d ledger: final state, f, w")
for L, name, first in ((3, 'f', 4), (1, 'p', 2)):
    x = led[3, L]; shown = range(first, first + 3)
    for n in shown: print(f"  {n}{name}: {x['f'][n]:+.6f}  {x['w'][n]:.6f}")
    print(f"  n{name}, n>={first+3}: {x['fb']-sum(x['f'][n] for n in shown):+.6f}  {x['wb']-sum(x['w'][n] for n in shown):.6f}")
    print(f"  continuum {name}: {x['fc']:+.6f}  {x['wc']:.6f}")
    print(f"  channel {name} total: {x['fb']+x['fc']:+.6f}  {x['wb']+x['wc']:.6f}")
tot = sum(led[3, L]['fb'] + led[3, L]['fc'] for L in (1, 3))
print(f"  total f = {tot:.6f}; upward only = {tot-down[3]:.6f}")
print(f"1s: bound f = {led[1,1]['fb']:.6f}, continuum f = {led[1,1]['fc']:.6f}")
print("circular: n, f up, n/3+1/(24n), f down, up+down, S+, S-")
for n in (1, 2, 3, 4, 5, 10, 30, 100):
    print(f"  {n}: {up[n]:.5f} {n/3+1/(24*n):.5f} {down[n]:+.5f} {up[n]+down[n]:.5f} {S_rule(n-1,n):.5f} {S_rule(n-1,n-2)+0:+.5f}")
print(f"kick kappa = {kap} 1/bohr; kappa^2/2 = {kap*kap/2:.4e} hartree; computed gain = {gain:.4e} hartree")
for n2, l2, name in ((4, 3, '4f'), (2, 1, '2p'), (3, 1, '3p')):
    P = P_kick(n2, l2, kap); P1 = kap**2 * ang(2, l2) * D_quad(3, 2, n2, l2)**2 / 3
    print(f"  {name}: P = {P:.4e}, kappa^2|z|^2 = {P1:.4e}, P*omega/(kappa^2/2) = {P*omega(3,n2)/(kap*kap/2):+.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
omega(3d->4f) = 0.0243056 hartree = 0.66139 eV; wavelength 1874.6 nm
D(3d,4f) = 10.23030 bohr, D^2 = 104.6591 bohr^2, lmax/(2l+1) = 0.6
m-averaged |z|^2(3d,4f) = 20.9318 bohr^2
(48/49)^8 = 0.847932; f(3d->4f) = 1.017519 (f, w dimensionless)
f(4f->3d) = -0.726799
omega(3d->2p) = -0.0694444 hartree, D^2 = 22.5434 bohr^2, factor 0.4
f(2p->3d) = 0.695785, f(3d->2p) = -0.417471
D^2(3d,3p) = 101.2500 bohr^2, <r^2>(3d) = 126.0 bohr^2
3d ledger: final state, f, w
  4f: +1.017519  0.498377
  5f: +0.156639  0.052446
  6f: +0.053891  0.015397
  nf, n>=7: +0.078192  0.019088
  continuum f: +0.093760  0.014692
  channel f total: +1.400000  0.600000
  2p: -0.417471  0.071566
  3p: +0.000000  0.321429
  4p: +0.010992  0.005384
  np, n>=5: +0.004398  0.001308
  continuum p: +0.002081  0.000313
  channel p total: -0.400000  0.400000
  total f = 1.000000; upward only = 1.417471
1s: bound f = 0.565004, continuum f = 0.434996
circular: n, f up, n/3+1/(24n), f down, up+down, S+, S-
  1: 0.41620 0.37500 +0.00000 0.41620 1.00000 +0.00000
  2: 0.69578 0.68750 -0.13873 0.55705 1.11111 -0.11111
  3: 1.01752 1.01389 -0.41747 0.60005 1.40000 -0.40000
  4: 1.34580 1.34375 -0.72680 0.61900 1.71429 -0.71429
  5: 1.67632 1.67500 -1.04673 0.62959 2.03704 -1.03704
  10: 3.33784 3.33750 -2.68872 0.64911 3.68421 -2.68421
  30: 10.00143 10.00139 -9.34041 0.66102 10.33898 -9.33898
  100: 33.33375 33.33375 -32.66876 0.66499 33.66834 -32.66834
kick kappa = 0.01 1/bohr; kappa^2/2 = 5.0000e-05 hartree; computed gain = 5.0000e-05 hartree
  4f: P = 2.0821e-03, kappa^2|z|^2 = 2.0932e-03, P*omega/(kappa^2/2) = +1.0122
  2p: P = 3.0009e-04, kappa^2|z|^2 = 3.0058e-04, P*omega/(kappa^2/2) = -0.4168
  3p: P = 1.3443e-03, kappa^2|z|^2 = 1.3500e-03, P*omega/(kappa^2/2) = +0.0000
ALL CHECKS PASSED
```
